**Arrhenius slope and the temperature-dependent gap**

For nondegenerate conduction with flat bands and a conductivity that steps from zero to a constant at the mobility edge, the Arrhenius slope energy is $E_a=\Delta-T\,d\Delta/dT$, where $\Delta(T)$ is the distance from the Fermi level to the edge. If $\Delta=E_0-\gamma T$, the slope gives $E_0$ and the prefactor is $\sigma_m e^{\gamma/k}$, with $\sigma_m$ the edge conductivity and $k$ the Boltzmann constant. The program integrates the conductivity over energy at 13 temperatures, fits a line, and asserts these results for shrinking, constant and widening gaps. It also asserts that a constant-gap film with a larger edge conductivity gives the same data, and that a known $\sigma_m$ recovers the gap under these conditions. Further assertions compare numerical slopes with the formulas for a gap curved by phonons, a power-law edge, a soft edge and a statistical Fermi-level shift. The screening relation and the best hopping distance are tested separately. The output shows a slope energy of 0.800 eV for a gap of 0.710 eV at 300 K, and a prefactor enlarged 32.5 times. In the phonon example, the slope energy of 0.778 eV also differs from the true zero-temperature gap of 0.740 eV.

## Program and output

```python
"""
Result under test: for nondegenerate conduction with flat bands and a
conductivity that steps from zero to a constant at the mobility edge,
the Arrhenius slope is
    E_a = -d ln(sigma)/d(1/kT) = gap(T) - T*d(gap)/dT,
where gap(T) is the distance from the Fermi level to the mobility edge.
For gap(T) = E0 - gamma*T this is E0, and the apparent prefactor is
sigma_m*exp(gamma/k), with sigma_m the conductivity at the edge.
Conductivities are obtained by integrating sigma(E)*(-df/dE) over energy.
Energies in eV, temperatures in K, conductivities in S/cm.
All material parameters are round model inputs.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, gamma as gamma_function

K = constants.k / constants.e          # Boltzmann constant, eV/K
E0 = 0.80                              # linear gap extrapolated to T = 0
GAMMA = 3.0e-4                         # shrinkage of the gap, eV/K
SIGMA_M = 100.0                        # edge conductivity, S/cm
TEMPS = np.linspace(300.0, 420.0, 13)  # measured window
T_MID = 360.0
PHONON_T = 400.0                       # oscillator temperature, K
EDGE_SCALE = 0.030                     # energy scale of power-law edge, eV
SOFT_WIDTH = 0.010                     # decay of sigma(E) below edge, eV
DOS_WIDTH = 0.150                      # decay energy of density of states, eV
DEFECT_DOS = 1.0e16                    # states per eV per cm^3
LOC_RADIUS = 1.0                       # localization radius, nm
THICKNESS = 1000.0                     # film thickness, nm
EPS_R = 12.0                           # relative permittivity
BENDING = 0.10                         # surface accumulation, eV
MOBILITY_GAP = 1.70                    # electron edge to hole edge, eV


def linear_gap(T, shrink=GAMMA):
    return E0 - shrink * T


def minus_df(z):
    """kT times -df/dE at energy z*kT from the Fermi level."""
    q = np.exp(-abs(z))
    return q / (1.0 + q) ** 2


def conductivity(gap, T, power=0, soft=0.0, edge=SIGMA_M):
    """Integrate sigma(E)*(-df/dE); power and soft shape sigma(E)."""
    kT = K * T
    z0 = gap / kT
    total = quad(lambda u: (u * kT / EDGE_SCALE) ** power * minus_df(z0 + u),
                 0.0, 45.0, epsabs=0.0, epsrel=1e-10, limit=200)[0]
    if soft > 0.0:
        total += quad(lambda u: np.exp(u * kT / soft) * minus_df(z0 + u),
                      -40.0, 0.0, epsabs=0.0, epsrel=1e-10, limit=200)[0]
    return edge * total


def arrhenius_fit(sigma_of_T):
    """Least-squares line of ln(sigma) against 1/kT: slope and prefactor."""
    logs = np.log([sigma_of_T(T) for T in TEMPS])
    coef = np.polyfit(1.0 / (K * TEMPS), logs, 1)
    residual = np.max(np.abs(np.polyval(coef, 1.0 / (K * TEMPS)) - logs))
    return -coef[0], np.exp(coef[1]), residual


def local_slope(sigma_of_T, T):
    """Central difference of -ln(sigma) with respect to 1/kT."""
    beta = 1.0 / (K * T)
    h = 1.0e-3 * beta
    up = np.log(sigma_of_T(1.0 / (K * (beta + h))))
    down = np.log(sigma_of_T(1.0 / (K * (beta - h))))
    return -(up - down) / (2.0 * h)


# Linear gaps: shrinking, constant and widening
fits = {}
for shrink in (GAMMA, 0.0, -1.0e-4):
    fits[shrink] = arrhenius_fit(
        lambda T: conductivity(linear_gap(T, shrink), T))
    assert abs(fits[shrink][0] - E0) < 1e-6
    assert abs(fits[shrink][1] / (SIGMA_M * np.exp(shrink / K)) - 1) < 1e-5
slope, prefactor, residual = fits[GAMMA]
assert residual < 1e-6

# A constant-gap film with a larger edge conductivity gives the same data
enlargement = np.exp(GAMMA / K)
film_a = np.array([conductivity(linear_gap(T), T) for T in TEMPS])
film_b = np.array([conductivity(E0, T, edge=SIGMA_M * enlargement)
                   for T in TEMPS])
film_difference = np.max(np.abs(film_a / film_b - 1.0))
assert film_difference < 1e-6

# Known edge conductivity recovers the actual gap
recovered = K * TEMPS * np.log(SIGMA_M / film_a)
assert np.max(np.abs(recovered - linear_gap(TEMPS))) < 1e-7


# Gap bent by phonon freeze-out; oscillator average from its level sum
def phonon_gap(T, theta=PHONON_T):
    n = np.arange(3000)
    weights = np.exp(-n * theta / T)
    average = np.sum((2 * n + 1) * weights) / np.sum(weights)
    return E0 - 0.5 * GAMMA * theta * average


def phonon_sigma(T):
    return conductivity(phonon_gap(T), T)


a_phonon = 0.5 * GAMMA * PHONON_T
for T in (300.0, T_MID, 420.0):
    x = PHONON_T / (2.0 * T)
    expected = E0 - a_phonon / np.tanh(x) + a_phonon * x / np.sinh(x) ** 2
    assert abs(local_slope(phonon_sigma, T) - expected) < 2e-6
phonon_fit = arrhenius_fit(phonon_sigma)
phonon_zero = phonon_gap(1.0)
assert abs(phonon_zero - (E0 - a_phonon)) < 1e-12
assert phonon_gap(T_MID) < phonon_zero < phonon_fit[0] < E0
classical_fit = arrhenius_fit(
    lambda T: conductivity(phonon_gap(T, 20.0), T))
assert abs(classical_fit[0] - E0) < 1e-4


# Power-law conductivity above the edge
def power_sigma(T, s=1):
    return conductivity(linear_gap(T), T, power=s)


for s in (1, 2):
    formula = (SIGMA_M * gamma_function(1 + s) * (K * T_MID / EDGE_SCALE) ** s
               * np.exp(-linear_gap(T_MID) / (K * T_MID)))
    assert abs(power_sigma(T_MID, s) / formula - 1.0) < 1e-6
    measured = local_slope(lambda T: power_sigma(T, s), T_MID)
    assert abs(measured - (E0 + s * K * T_MID)) < 2e-6
power_fit = arrhenius_fit(power_sigma)


# Soft mobility edge
def soft_sigma(T):
    return conductivity(linear_gap(T), T, soft=SOFT_WIDTH)


soft_expected = E0 - SOFT_WIDTH / (1.0 - SOFT_WIDTH / (K * T_MID))
assert abs(local_slope(soft_sigma, T_MID) - soft_expected) < 2e-6
soft_fit = arrhenius_fit(soft_sigma)


# Statistical Fermi-level shift in an exponentially falling density of states
def fermi_shift(T):
    y = np.pi * K * T / DOS_WIDTH
    return DOS_WIDTH * np.log(y / np.sin(y))


def charge_imbalance(mu, T):
    """Electrons above the T=0 Fermi level minus empty states below it."""
    kT = K * T
    above = quad(lambda E: np.exp(-E / DOS_WIDTH) * expit((mu - E) / kT),
                 0.0, 2.0, epsabs=1e-12, limit=200)[0]
    below = quad(lambda E: np.exp(-E / DOS_WIDTH) * expit((E - mu) / kT),
                 -2.0, 0.0, epsabs=1e-12, limit=200)[0]
    return above - below


for T in (300.0, T_MID, 420.0):
    solved = brentq(charge_imbalance, -0.05, 0.10, args=(T,), xtol=1e-12)
    assert abs(solved - fermi_shift(T)) < 1e-7


def shifted_sigma(T):
    return conductivity(linear_gap(T) - fermi_shift(T), T)


y_mid = np.pi * K * T_MID / DOS_WIDTH
shift_expected = (E0 - fermi_shift(T_MID)
                  + DOS_WIDTH * (1.0 - y_mid / np.tan(y_mid)))
assert abs(local_slope(shifted_sigma, T_MID) - shift_expected) < 2e-6
shift_fit = arrhenius_fit(shifted_sigma)

# Surface accumulation: screening length checked against Poisson's equation
dos_m3 = DEFECT_DOS * 1.0e6
permittivity = EPS_R * constants.epsilon_0
screening = np.sqrt(permittivity / (constants.e * dos_m3)) * 1.0e9   # nm


def bending_profile(x):
    return BENDING * np.exp(-x / screening)


x_test, dx = 100.0, 1.0
curvature = (bending_profile(x_test + dx) - 2 * bending_profile(x_test)
             + bending_profile(x_test - dx)) / (dx * 1e-9) ** 2
phi = bending_profile(x_test)
excess = dos_m3 * quad(lambda E: expit((phi - E) / (K * T_MID))
                       - expit(-E / (K * T_MID)), -1.5, 1.5,
                       epsabs=1e-12, limit=200)[0]
assert abs(curvature / (constants.e * excess / permittivity) - 1.0) < 1e-4


def surface_factor(T):
    return quad(lambda x: np.exp(bending_profile(x) / (K * T)),
                0.0, THICKNESS, epsrel=1e-10)[0] / THICKNESS


surface_fit = arrhenius_fit(
    lambda T: conductivity(linear_gap(T), T) * surface_factor(T))
assert surface_fit[0] < E0

# Hopping at the Fermi level: best compromise of distance and energy
dos_nm3 = DEFECT_DOS * 1.0e-21
kT_300 = K * 300.0


def hop_exponent(r):
    return 2 * r / LOC_RADIUS + 3 / (4 * np.pi * dos_nm3 * r ** 3 * kT_300)


hop = minimize_scalar(hop_exponent, bounds=(1.0, 300.0), method="bounded",
                      options={"xatol": 1e-8})
r_best = (9 * LOC_RADIUS / (8 * np.pi * dos_nm3 * kT_300)) ** 0.25
assert abs(hop.fun - 8.0 * r_best / (3.0 * LOC_RADIUS)) < 1e-6
band_exponent = linear_gap(300.0) / kT_300
assert hop.fun > band_exponent

degeneracy = np.max(np.exp(-linear_gap(TEMPS) / (K * TEMPS)))
hole_ratio = np.max(np.exp(-(MOBILITY_GAP - 2 * linear_gap(TEMPS))
                           / (K * TEMPS)))
assert degeneracy < 1e-6 and hole_ratio < 1e-3

print("MODEL INPUTS")
print(f"E0 = {E0:.3f} eV; gamma = {1e3 * GAMMA:.2f} meV/K")
print(f"edge conductivity = {SIGMA_M:.1f} S/cm")
print(f"window = {TEMPS[0]:.0f} to {TEMPS[-1]:.0f} K, {len(TEMPS)} points")
print(f"Boltzmann constant = {K:.6e} eV/K")
print("LINEAR GAP: T (K), gap (eV), sigma (S/cm), slope - gap (eV)")
for T in (300.0, T_MID, 420.0):
    print(f"{T:.0f}  {linear_gap(T):.3f}  "
          f"{conductivity(linear_gap(T), T):.3e}  "
          f"{slope - linear_gap(T):.3f}")
print(f"fitted slope = {slope:.4f} eV")
print(f"fitted prefactor = {prefactor:.1f} S/cm")
print(f"gamma/k = {GAMMA / K:.3f}; exp(gamma/k) = {enlargement:.2f}")
print(f"largest residual of ln sigma = {residual:.1e}")
wrong = conductivity(E0, 300.0)
print(f"sigma at 300 K if slope used as gap = {wrong:.3e} S/cm")
print(f"true sigma / that value = {film_a[0] / wrong:.2f}")
print(f"two-film largest relative difference = {film_difference:.1e}")
print(f"gap recovered at 300 K = {recovered[0]:.4f} eV")
print(f"gap error for factor 2 in edge value, 300 K = "
      f"{1e3 * kT_300 * np.log(2):.1f} meV")
widening = fits[-1.0e-4]
print(f"gap widening 0.10 meV/K: gap at 300 K = "
      f"{linear_gap(300.0, -1.0e-4):.3f} eV")
print(f"  slope = {widening[0]:.4f} eV; prefactor = {widening[1]:.2f} S/cm")
print("CURVED GAP (phonon freeze-out)")
print(f"oscillator temperature = {PHONON_T:.0f} K; a = {a_phonon:.3f} eV")
print(f"gap at 360 K = {phonon_gap(T_MID):.4f} eV")
print(f"true zero-temperature gap = {phonon_zero:.4f} eV")
print(f"fitted slope = {phonon_fit[0]:.4f} eV")
print(f"fitted prefactor = {phonon_fit[1]:.1f} S/cm")
print(f"largest residual of ln sigma = {phonon_fit[2]:.1e}")
print("OTHER EFFECTS: change of fitted slope from E0")
print(f"edge linear in energy (s=1) = {1e3 * (power_fit[0] - E0):+.1f} meV")
print(f"soft edge, width {1e3 * SOFT_WIDTH:.0f} meV = "
      f"{1e3 * (soft_fit[0] - E0):+.1f} meV")
print(f"Fermi shift, DOS width {1e3 * DOS_WIDTH:.0f} meV = "
      f"{1e3 * (shift_fit[0] - E0):+.1f} meV")
print(f"  Fermi shift itself at 360 K = {1e3 * fermi_shift(T_MID):.1f} meV")
print(f"surface bending {BENDING:.2f} eV = "
      f"{1e3 * (surface_fit[0] - E0):+.1f} meV")
print(f"  relative permittivity = {EPS_R:.0f}; film = {THICKNESS:.0f} nm")
print(f"  screening length = {screening:.0f} nm")
print(f"  conductance factor at 300 K = {surface_factor(300.0):.2f}")
print("PARALLEL PATHS AND DEGENERACY")
print(f"defect density of states = {DEFECT_DOS:.1e} /eV/cm3")
print(f"localization radius = {LOC_RADIUS:.1f} nm")
print(f"best hop at 300 K = {hop.x:.1f} nm; exponent = {hop.fun:.1f}")
print(f"mobility-edge exponent at 300 K = {band_exponent:.2f}")
print(f"largest degeneracy correction = {degeneracy:.1e}")
print(f"mobility gap = {MOBILITY_GAP:.2f} eV")
print(f"largest hole/electron conductivity ratio = {hole_ratio:.1e}")
print("tests ok")
```

Printed output:

```
MODEL INPUTS
E0 = 0.800 eV; gamma = 0.30 meV/K
edge conductivity = 100.0 S/cm
window = 300 to 420 K, 13 points
Boltzmann constant = 8.617333e-05 eV/K
LINEAR GAP: T (K), gap (eV), sigma (S/cm), slope - gap (eV)
300  0.710  1.182e-10  0.090
360  0.692  2.053e-08  0.108
420  0.674  8.173e-07  0.126
fitted slope = 0.8000 eV
fitted prefactor = 3250.4 S/cm
gamma/k = 3.481; exp(gamma/k) = 32.50
largest residual of ln sigma = 4.2e-09
sigma at 300 K if slope used as gap = 3.636e-12 S/cm
true sigma / that value = 32.50
two-film largest relative difference = 7.9e-09
gap recovered at 300 K = 0.7100 eV
gap error for factor 2 in edge value, 300 K = 17.9 meV
gap widening 0.10 meV/K: gap at 300 K = 0.830 eV
  slope = 0.8000 eV; prefactor = 31.33 S/cm
CURVED GAP (phonon freeze-out)
oscillator temperature = 400 K; a = 0.060 eV
gap at 360 K = 0.6811 eV
true zero-temperature gap = 0.7400 eV
fitted slope = 0.7782 eV
fitted prefactor = 2294.1 S/cm
largest residual of ln sigma = 6.1e-03
OTHER EFFECTS: change of fitted slope from E0
edge linear in energy (s=1) = +30.5 meV
soft edge, width 10 meV = -15.0 meV
Fermi shift, DOS width 150 meV = +10.7 meV
  Fermi shift itself at 360 K = 10.7 meV
surface bending 0.10 eV = -55.5 meV
  relative permittivity = 12; film = 1000 nm
  screening length = 258 nm
  conductance factor at 300 K = 5.10
PARALLEL PATHS AND DEGENERACY
defect density of states = 1.0e+16 /eV/cm3
localization radius = 1.0 nm
best hop at 300 K = 34.3 nm; exponent = 91.5
mobility-edge exponent at 300 K = 27.46
largest degeneracy correction = 8.2e-09
mobility gap = 1.70 eV
largest hole/electron conductivity ratio = 6.0e-05
tests ok
```
